# The 1/t afterpulse law from log-uniform trap lifetimes: two derivations: test program

```python
"""Afterpulsing of a single-photon avalanche diode with log-uniform trap lifetimes.

Result under test: M traps, all with initial occupancy f, lifetimes tau uniform in
ln(tau) on [tau1, tau2], trigger probability p, A = p*M*f, L = ln(tau2/tau1):
    R(t) = A/(L*t) * (exp(-t/tau2) - exp(-t/tau1)),
hence R = A/(L*t) for tau1 << t << tau2.  Times are in ns unless stated.
The device parameters are rough typical values for a cooled silicon diode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, gamma

rng = np.random.default_rng(12345)
tau1, tau2 = 10.0, 1.0e4
n_traps, occupancy, p_trigger = 100, 0.002, 0.5
hold = 100.0
A = p_trigger * n_traps * occupancy
L = np.log(tau2 / tau1)
amp = A / L
PER_S = 1e9                                  # converts 1/ns to 1/s
gl_x, gl_w = np.polynomial.legendre.leggauss(400)


def log_average(func, lo, hi):
    """Mean of func(tau) over lifetimes uniform in ln(tau)."""
    y = 0.5 * np.log(hi / lo) * gl_x + 0.5 * np.log(hi * lo)
    return 0.5 * np.sum(gl_w * func(np.exp(y)))


def rate_direct(t):
    return A * log_average(lambda tau: np.exp(-t / tau) / tau, tau1, tau2)


def bracket(t, lo=tau1, hi=tau2):
    return np.exp(-t / hi) - np.exp(-t / lo)


def rate(t, lo=tau1, hi=tau2):
    return A / (np.log(hi / lo) * t) * bracket(t, lo, hi)


def later_pulses(th, lo=tau1, hi=tau2):
    return A / np.log(hi / lo) * (exp1(th / hi) - exp1(th / lo))


# Closed rate against the average over lifetimes, limits and total number
for t in (1.0, 10.0, 70.0, 300.0, 1e3, 1e4, 5e4):
    assert abs(rate_direct(t) / rate(t) - 1) < 1e-9
rate_zero = amp * (1 / tau1 - 1 / tau2)
assert abs(rate_direct(0.0) / rate_zero - 1) < 1e-10
log_t = np.log(1e6) * gl_x
total = np.log(1e6) * np.sum(gl_w * np.exp(log_t) * rate(np.exp(log_t)))
assert abs(total / A - 1) < 1e-6

# Sampled emission times against the integrated rate, bin by bin
n_sample = 2_000_000
times = rng.exponential(size=n_sample) * tau1 * np.exp(L * rng.random(n_sample))
edges = np.geomspace(3.0, 3e4, 13)
counts = np.histogram(times, edges)[0]
expected = -np.diff(later_pulses(edges)) / A * n_sample
assert np.all(np.abs(counts - expected) < 5 * np.sqrt(expected))


# Local exponent and the single time at which it equals one
def exponent_direct(t, h=1e-3):
    return -np.log(rate_direct(t * np.exp(h)) / rate_direct(t * np.exp(-h))) / (2 * h)


def exponent(t):
    top = t / tau2 * np.exp(-t / tau2) - t / tau1 * np.exp(-t / tau1)
    return 1 + top / bracket(t)


for t in (5.0, 30.0, 300.0, 1e4):
    assert abs(exponent_direct(t) - exponent(t)) < 1e-5
t_star = L / (1 / tau1 - 1 / tau2)
assert abs(brentq(lambda t: exponent_direct(t) - 1, 20, 300) / t_star - 1) < 1e-3
assert exponent_direct(t_star / 2) < 1 < exponent_direct(t_star * 2)


def shortfall(t):
    return 1 - t * rate_direct(t) / amp


t_low = brentq(lambda t: shortfall(t) - 0.1, tau1, t_star)
t_high = brentq(lambda t: shortfall(t) - 0.1, t_star, tau2)
assert abs(t_low / (tau1 * np.log(10)) - 1) < 0.03
assert abs(t_high / (-tau2 * np.log(0.9)) - 1) < 0.01

# Afterpulses beyond the hold-off: surviving trapped carriers
for th in (30.0, hold, 1e3):
    left = A * log_average(lambda tau: np.exp(-th / tau), tau1, tau2)
    assert abs(left / later_pulses(th) - 1) < 1e-9
P = later_pulses(hold)
P_log = amp * (np.log(tau2 / hold) - np.euler_gamma)
assert abs(P_log / P - 1) < 0.005

# Unequal filling changes the power of time
alpha = 0.2
wide = (1e-8, 1e12)
for t in (1.0, 100.0):
    val = np.log(wide[1] / wide[0]) * log_average(
        lambda tau: tau**(alpha - 1) * np.exp(-t / tau), *wide)
    assert abs(val / (gamma(1 - alpha) * t**(alpha - 1)) - 1) < 1e-6


# Scatter between devices with a finite number of traps
def G(x):
    return (1 + 2 * x) * np.exp(-2 * x) / 4


t_dev = 300.0
second = L * (G(t_dev / tau2) - G(t_dev / tau1)) / bracket(t_dev)**2
scatter = np.sqrt((second - 1) / n_traps)
tau_dev = tau1 * np.exp(L * rng.random((20000, n_traps)))
dev = np.mean(np.exp(-t_dev / tau_dev) / tau_dev, axis=1)
assert abs(dev.std() / dev.mean() / scatter - 1) < 0.03

# Probability of at least one afterpulse, from simulated avalanches
n_av = 1_000_000
hit = np.zeros(n_av, dtype=bool)
for _ in range(n_traps):
    filled = np.flatnonzero(rng.random(n_av) < occupancy)
    tau = tau1 * np.exp(L * rng.random(filled.size))
    emitted = rng.exponential(size=filled.size) * tau
    good = (emitted > hold) & (rng.random(filled.size) < p_trigger)
    hit[filled[good]] = True
P_first = 1 - (1 - P / n_traps)**n_traps
sigma = np.sqrt(P_first * (1 - P_first) / n_av)
assert abs(hit.mean() - P_first) < 4 * sigma
assert abs(hit.mean() - P_first) < abs(hit.mean() - P)

# Second generation and filling left by earlier avalanches, at 1000 ns
t_obs = 1000.0
second_gen = quad(lambda u: rate(u) * rate(t_obs - u), hold, t_obs - hold)[0] / rate(t_obs)
assert abs(second_gen / (2 * amp * np.log((t_obs - hold) / hold)) - 1) < 1e-3
period = 1.0e4
leftover = sum(rate(t_obs + n * period) for n in range(1, 100)) / rate(t_obs)

# Trap depths with phonon-assisted tunnelling
T_cold, T_room = 250.0, 293.0
field, field_low = 3.0e7, 2.7e7              # V/m
mass_ratio, attempt, eps_r = 0.25, 1.0e12, 11.7
mass = mass_ratio * const.m_e
q, hbar = const.e, const.hbar


def kT(T):
    return const.k * T / q                   # eV


def wkb(u, F):
    """Tunnelling exponent of a triangular barrier of height u (eV)."""
    return 4 * np.sqrt(2 * mass) * (u * q)**1.5 / (3 * q * hbar * F)


width = 0.3 / field
action = quad(lambda z: 2 * width * np.sqrt(2 * mass * q * 0.3 * (1 - z)) / hbar, 0, 1)[0]
assert abs(action / wkb(0.3, field) - 1) < 1e-7


def enhancement(E, F, T):
    return quad(lambda u: np.exp(u / kT(T) - wkb(u, F)), 0, E)[0] / kT(T)


def lifetime(E, F, T):
    nu = attempt * (T / T_cold)**2
    return 1e9 * np.exp(E / kT(T)) / (nu * (1 + enhancement(E, F, T)))


E1, E2 = [brentq(lambda E: np.log(lifetime(E, field, T_cold) / tau), 0.1, 0.8)
          for tau in (tau1, tau2)]
ex, ew = np.polynomial.legendre.leggauss(60)
depths = 0.5 * (E2 - E1) * ex + 0.5 * (E2 + E1)
tau_cold = np.array([lifetime(E, field, T_cold) for E in depths])
tau_low = np.array([lifetime(E, field_low, T_cold) for E in depths])
tau_room = np.array([lifetime(E, field, T_room) for E in depths])


def band_rate(t, taus):
    return 0.5 * A * np.sum(ew * np.exp(-t / taus) / taus)


band_error = max(abs(band_rate(t, tau_cold) / rate(t) - 1) for t in (30.0, 300.0, 3000.0))
assert band_error < 0.02                     # enhancement varies slightly with depth

# Lower field during the hold-off: common stretch of all lifetimes
stretch = lifetime(E2, field_low, T_cold) / tau2


def rate_rearmed(t):
    return rate(t - hold + hold / stretch)


for t in (hold, 300.0, t_obs):
    each = 0.5 * A * np.sum(ew * np.exp(-hold / tau_low - (t - hold) / tau_cold) / tau_cold)
    assert abs(each / rate_rearmed(t) - 1) < 0.02


def pf_lowering(F):
    return np.sqrt(q * F / (np.pi * const.epsilon_0 * eps_r))   # eV


coul = q / (4 * np.pi * const.epsilon_0 * eps_r)                # V m
top = minimize_scalar(lambda r: coul / (r * 1e-9) + field * r * 1e-9,
                      bounds=(0.1, 50), method="bounded")
assert abs(top.fun / pf_lowering(field) - 1) < 1e-6
pf_stretch = np.exp((pf_lowering(field) - pf_lowering(field_low)) / kT(T_cold))

# Same traps and filling at room temperature
r1, r2 = lifetime(E1, field, T_room), lifetime(E2, field, T_room)
assert abs(band_rate(30.0, tau_room) / rate(30.0, r1, r2) - 1) < 0.02
amp_ratio = L / np.log(r2 / r1)
assert abs(amp_ratio / (T_room / T_cold) - 1) < 0.02


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("shortest lifetime tau1", tau1, "ns")
show("longest lifetime tau2", tau2, "ns", ".0f")
show("number of traps M", n_traps, "", "d")
show("initial occupancy f", occupancy)
show("trigger probability p", p_trigger)
show("A = p M f", A)
show("L = ln(tau2/tau1)", L)
show("1/t amplitude A/L", amp, "", ".5f")
show("rate at t = 0", rate_zero * PER_S, "1/s")
for t in (100.0, 300.0, 1000.0):
    print(f"rate at {t:.0f} ns: full {rate_direct(t)*PER_S:.0f} 1/s,"
          f" pure 1/t law {amp/t*PER_S:.0f} 1/s")
show("bracket at t = tau1", bracket(tau1))
show("bracket at t = tau2", bracket(tau2))
show("time t* where local exponent is 1", t_star, "ns")
show("shortfall from 1/t at t*", 100 * shortfall(t_star), "%", ".2f")
show("1/t law within 10 % from", t_low, "ns")
show("1/t law within 10 % up to", t_high, "ns", ".0f")
show("hold-off", hold, "ns")
show("mean later first-generation afterpulses P, hold-off 100 ns", P, "", ".5f")
show("same from logarithmic law", P_log, "", ".5f")
show("mean later first-generation afterpulses, hold-off 1000 ns", later_pulses(1e3), "", ".5f")
show("probability of at least one afterpulse", P_first, "", ".5f")
show("same, simulated avalanches", hit.mean(), "", ".5f")
show("filling exponent alpha in unequal-filling case", alpha)
show("filling ratio tau2 to tau1 in that case", (tau2 / tau1)**alpha)
show("decay exponent for that alpha, deep inside a much wider band", 1 - alpha)
show("device scatter of rate at 300 ns", 100 * scatter, "%", ".1f")
show("second generation / first at 1000 ns", 100 * second_gen, "%", ".1f")
show("avalanche repetition period", period, "ns", ".0f")
show("leftover filling contribution at 1000 ns", 100 * leftover, "%", ".1f")
show("operating temperature", T_cold, "K")
show("thermal energy kT", kT(T_cold), "eV", ".5f")
show("field when armed", field / 1e5, "kV/cm")
show("field during hold-off", field_low / 1e5, "kV/cm")
show("tunnelling mass", mass_ratio, "electron masses")
show("attempt rate at 250 K", attempt, "1/s", ".1e")
show("relative permittivity", eps_r)
show("shallowest trap depth", E1, "eV", ".3f")
show("deepest trap depth", E2, "eV", ".3f")
show("tunnelling enhancement Gamma_F, shallowest", enhancement(E1, field, T_cold))
show("tunnelling enhancement Gamma_F, deepest", enhancement(E2, field, T_cold))
show("largest error of log-uniform form for uniform band", 100 * band_error, "%", ".2f")
show("lifetime stretch s during hold-off", stretch, "", ".3f")
show("rate excess at re-arming (100 ns)", 100 * (rate_rearmed(hold) / rate(hold) - 1), "%", ".1f")
show("rate excess at 1000 ns", 100 * (rate_rearmed(t_obs) / rate(t_obs) - 1), "%", ".1f")
show("Poole-Frenkel lowering when armed", pf_lowering(field), "eV", ".3f")
show("Poole-Frenkel lifetime stretch during hold-off, escape along the field", pf_stretch, "", ".3f")
show("room temperature", T_room, "K")
show("shortest lifetime at 293 K", r1, "ns", ".2f")
show("longest lifetime at 293 K", r2, "ns", ".0f")
show("1/t amplitude at 293 K / at 250 K", amp_ratio, "", ".3f")
show("temperature ratio", T_room / T_cold, "", ".3f")
show("mean later first-generation afterpulses at 293 K, hold-off 100 ns", later_pulses(hold, r1, r2), "", ".5f")
print("all assertions hold")
```

Running it gives:

```
shortest lifetime tau1: 10 ns
longest lifetime tau2: 10000 ns
number of traps M: 100
initial occupancy f: 0.002
trigger probability p: 0.5
A = p M f: 0.1
L = ln(tau2/tau1): 6.908
1/t amplitude A/L: 0.01448
rate at t = 0: 1.446e+06 1/s
rate at 100 ns: full 143318 1/s, pure 1/t law 144765 1/s
rate at 300 ns: full 46829 1/s, pure 1/t law 48255 1/s
rate at 1000 ns: full 13099 1/s, pure 1/t law 14476 1/s
bracket at t = tau1: 0.6311
bracket at t = tau2: 0.3679
time t* where local exponent is 1: 69.15 ns
shortfall from 1/t at t*: 0.79 %
1/t law within 10 % from: 23.26 ns
1/t law within 10 % up to: 1054 ns
hold-off: 100 ns
mean later first-generation afterpulses P, hold-off 100 ns: 0.05845
same from logarithmic law: 0.05831
mean later first-generation afterpulses, hold-off 1000 ns: 0.02639
probability of at least one afterpulse: 0.05680
same, simulated avalanches: 0.05711
filling exponent alpha in unequal-filling case: 0.2
filling ratio tau2 to tau1 in that case: 3.981
decay exponent for that alpha, deep inside a much wider band: 0.8
device scatter of rate at 300 ns: 9.1 %
second generation / first at 1000 ns: 6.4 %
avalanche repetition period: 10000 ns
leftover filling contribution at 1000 ns: 4.2 %
operating temperature: 250 K
thermal energy kT: 0.02154 eV
field when armed: 300 kV/cm
field during hold-off: 270 kV/cm
tunnelling mass: 0.25 electron masses
attempt rate at 250 K: 1.0e+12 1/s
relative permittivity: 11.7
shallowest trap depth: 0.263 eV
deepest trap depth: 0.412 eV
tunnelling enhancement Gamma_F, shallowest: 19.14
tunnelling enhancement Gamma_F, deepest: 19.18
largest error of log-uniform form for uniform band: 0.03 %
lifetime stretch s during hold-off: 1.379
rate excess at re-arming (100 ns): 38.2 %
rate excess at 1000 ns: 3.1 %
Poole-Frenkel lowering when armed: 0.122 eV
Poole-Frenkel lifetime stretch during hold-off, escape along the field: 1.336
room temperature: 293 K
shortest lifetime at 293 K: 2.35 ns
longest lifetime at 293 K: 855 ns
1/t amplitude at 293 K / at 250 K: 1.172
temperature ratio: 1.172
mean later first-generation afterpulses at 293 K, hold-off 100 ns: 0.02854
all assertions hold
```
